# Why a collisionless gated plasmon in two dimensions outruns the Fermi velocity

The classical theory of plasma waves in a gated transistor channel gives the speed $s_{\rm cl}=\sqrt{nV_0/m}$, where $V_0$ is the long-wave interaction left by the gate. When that interaction is weak, $s_{\rm cl}$ falls below the Fermi velocity $v_F$. A wave of that speed would travel in step with some of the electrons, give them its energy and die out even without collisions. The classical formula therefore cannot tell whether an undamped wave exists. The quantum response settles the question: the wave exists, and its speed lies above $v_F$.

## Assumptions and conventions

Electrons of charge $-e$, isotropic mass $m$ and areal density $n$ occupy one parabolic subband with two spin states. The temperature is zero and there are no collisions. The sheet lies at distance $d$ below a perfect metal gate. The barrier between them has relative permittivity $\epsilon_b$, and the deep buffer below has $\epsilon_s$. Retardation is neglected. The random-phase approximation (RPA) is used: each electron responds, as a free particle, to the average potential of all the others. Define

$$k_F=\sqrt{2\pi n},\quad v_F=\frac{\hbar k_F}{m},\quad N_0=\frac{m}{\pi\hbar^2},\quad u=\frac{\omega}{qv_F},\quad z=\frac{q}{2k_F}.$$

$N_0$ is the density of states, both spins included. Disturbances vary as $e^{i(qx-\omega t)}$ with $q,\omega>0$.

**Theorem 1.** Let $g=N_0V_0$ with $V_0=e^2d/(\epsilon_0\epsilon_b)$. For $q\to0$ at fixed $u$ there is one undamped mode for each finite $g>0$. Its speed is

$$s=v_F\frac{1+g}{\sqrt{1+2g}}>v_F .$$

**Theorem 2.** At finite $q$ let $g(q)=N_0V(q)>0$ and $A=1+1/g(q)$. An undamped mode above the pair continuum exists if and only if $z<g(q)^2/[1+2g(q)]$. It then obeys

$$u^2=\frac{A^2}{A^2-1}+z^2A^2,\qquad \frac{\omega}{q}>v_F+\frac{\hbar q}{2m}.$$

## Lemma 1: the interaction left by the gate

*Proof.* Let $y$ increase downwards. Put the grounded gate at $y=0$ and a sheet charge $\sigma e^{iqx}$ at $y=d$. Laplace's equation, with zero potential at the gate and decay in the buffer, gives

$$\phi=\Phi\frac{\sinh qy}{\sinh qd}\ (0<y<d),\qquad \phi=\Phi e^{-q(y-d)}\ (y>d).$$

The normal displacement jumps by $\sigma$ across the sheet:

$$\sigma=-\epsilon_0\epsilon_s\phi'(d^+)+\epsilon_0\epsilon_b\phi'(d^-)=\epsilon_0q\Phi\,[\epsilon_s+\epsilon_b\coth qd].$$

An electron-density change $\delta n$ has $\sigma=-e\,\delta n$ and changes the electron energy by $\delta U=-e\Phi$. The two minus signs cancel, so

$$V(q)=\frac{\delta U}{\delta n}=\frac{e^2}{\epsilon_0q[\epsilon_s+\epsilon_b\coth qd]} .$$

Since $q\coth qd\to1/d$ and $q\epsilon_s\to0$, $V(q)\to V_0=e^2d/(\epsilon_0\epsilon_b)$. ∎

$V$ contains the screening by the gate and the dielectrics only. The mobile electrons enter through their response below; putting their screening into $V$ as well would count it twice.

If the gate is removed and barrier material fills all the space above the sheet, $\coth qd$ is replaced by 1 and $V\propto1/q$. The coupling then diverges at long wavelength and the mode is not acoustic.

## Lemma 2: the Lindhard response

For $u>1+z$,

$$\frac{\chi_0}{N_0}=-1+\frac{\sqrt{(u+z)^2-1}-\sqrt{(u-z)^2-1}}{2z}.$$

*Proof.* With $\delta n=\chi_0\,\delta U$, first-order perturbation theory gives

$$\chi_0=2\int\frac{d^2k}{(2\pi)^2}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\hbar\omega+\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}+i0}.$$

In the term with $f_{\mathbf k+\mathbf q}$, rename $\mathbf k+\mathbf q$ as $\mathbf k$. Both terms then run over the filled Fermi disc. Their energy differences are

$$\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}=-\frac{\hbar^2\mathbf k\cdot\mathbf q}{m}-\frac{\hbar^2q^2}{2m},\qquad
\varepsilon_{\mathbf k-\mathbf q}-\varepsilon_{\mathbf k}=-\frac{\hbar^2\mathbf k\cdot\mathbf q}{m}+\frac{\hbar^2q^2}{2m}.$$

Let $\kappa=k/k_F$ and divide every energy by $\hbar qv_F$; the recoil term $\hbar^2q^2/2m$ becomes $z$. The prefactor is $2k_F^2/(4\pi^2\hbar qv_F)=N_0/(4\pi z)$, because $q=2zk_F$. Thus

$$\frac{\chi_0}{N_0}=\frac1{4\pi z}\int_0^1\!\kappa\,d\kappa\int_0^{2\pi}\!d\theta\left[\frac1{u-z-\kappa\cos\theta}-\frac1{u+z-\kappa\cos\theta}\right].$$

For $a>\kappa$, the substitution $t=\tan(\theta/2)$ gives

$$\int_0^{2\pi}\frac{d\theta}{a-\kappa\cos\theta}=\int_{-\infty}^{\infty}\frac{2\,dt}{(a-\kappa)+(a+\kappa)t^2}=\frac{2\pi}{\sqrt{a^2-\kappa^2}},$$

and then $\int_0^1\kappa\,d\kappa/\sqrt{a^2-\kappa^2}=a-\sqrt{a^2-1}$. Setting $a=u-z$ and $a=u+z$ and subtracting,

$$\frac{\chi_0}{N_0}=\frac{(u-z)-\sqrt{(u-z)^2-1}-(u+z)+\sqrt{(u+z)^2-1}}{2z},$$

which is the stated result. ∎

Lifting an electron from $\mathbf k$ to $\mathbf k+\mathbf q$ costs at most $\hbar qv_F(1+z)$. Hence $u=1+z$ is the upper edge of the pair continuum, and above it the response is real.

## Proof of Theorem 1

A self-sustained disturbance has $\delta n=\chi_0\delta U$ and $\delta U=V\delta n$, hence $1=V\chi_0$. As $z\to0$ the difference quotient in Lemma 2 becomes the derivative of $\sqrt{u^2-1}$:

$$\frac{\chi_0}{N_0}\to F(u)=\frac{u}{\sqrt{u^2-1}}-1,\qquad F'(u)=-\frac1{(u^2-1)^{3/2}}<0 .$$

$F$ falls steadily from infinity at $u=1^+$ to zero at $u=\infty$. The condition $F(u)=1/g$ therefore has one root for every $g>0$. It has none for $g<0$, because $F$ is positive.

For $0<u<1$, continuing from above the real axis gives $\sqrt{u^2-1}=i\sqrt{1-u^2}$, so

$$1-V_0\chi_0=1+g+\frac{igu}{\sqrt{1-u^2}} .$$

The imaginary part is not zero, so no undamped mode lies there. At $u=1$ the response diverges and the condition cannot hold.

To find the root, write $A=1+1/g$. Then

$$\frac{u}{\sqrt{u^2-1}}=A\ \Rightarrow\ u^2=A^2(u^2-1)\ \Rightarrow\ u^2=\frac{A^2}{A^2-1}.$$

Since $A>0$, squaring adds no false positive root. With $A=(1+g)/g$ and $A^2-1=(1+2g)/g^2$,

$$\frac{s^2}{v_F^2}=\frac{(1+g)^2}{1+2g},\qquad \frac{s^2}{v_F^2}-1=\frac{1+2g+g^2-(1+2g)}{1+2g}=\frac{g^2}{1+2g}>0 .\ ∎$$

**Remark: two limits.** For small $g$, expanding the square root of $1+g^2/(1+2g)$ gives $s/v_F-1\simeq g^2/2$. The wave stays just ahead of the fastest electrons.

For the other limit put $w=1+2g$, so that $1+g=(w+1)/2$:

$$\frac{s^2}{v_F^2}=\frac{(w+1)^2}{4w}=\frac w4+\frac12+\frac1{4w}=\frac g2+\frac34+\frac1{4(1+2g)} .$$

Because $n=N_0mv_F^2/2$, the first term is the classical one: $gv_F^2/2=nV_0/m=s_{\rm cl}^2$. The rest comes from the motion of the electrons in the Fermi disc. It adds between $\tfrac34v_F^2$ and $v_F^2$ to $s^2$, which is decisive at weak coupling and a small correction at strong coupling.

## Proof of Theorem 2

Let $R_\pm=\sqrt{(u\pm z)^2-1}$. Lemma 2 and $1=V\chi_0$ give $R_+-R_-=2zA$. Also $R_+^2-R_-^2=4uz$, and division gives $R_++R_-=2u/A$. Hence

$$R_+=\frac uA+zA,\qquad R_-=\frac uA-zA .$$

Squaring the first,

$$\frac{u^2}{A^2}+2uz+z^2A^2=u^2+2uz+z^2-1
\ \Rightarrow\ u^2\,\frac{A^2-1}{A^2}=1+z^2(A^2-1),$$

and multiplication by $A^2/(A^2-1)$ yields the stated $u^2$.

Above the continuum $u-z>1$, so $R_->0$, which means $u>zA^2$. Inserting $u^2$ and dividing by $A^2$,

$$\frac1{A^2-1}+z^2>z^2A^2\ \Rightarrow\ z<\frac1{A^2-1}=\frac{g(q)^2}{1+2g(q)} .$$

Conversely, if this holds, then $u>zA^2>z$ and $(u-z)^2=1+(u/A-zA)^2>1$. Therefore $u>1+z$, and the solution is genuine. Multiplying $u>1+z$ by $v_F$ gives the bound on the phase speed, because $zv_F=\hbar q/2m$. ∎

At $g(q)=0.5$ the limit is $z=0.25/2=0.125$. Direct summation of the response at $u=1+z+0.0005$, just above the edge, gives $V\chi_0>1$ for $z=0.10$ and $V\chi_0<1$ for $z=0.15$. Since $\chi_0$ falls with rising $u$, a root lies above this point in the first case and none does in the second.

## What collisions change

At long wavelength let $\nu(\theta)$ be the energy by which the Fermi circle is displaced in direction $\theta$. The density change is $N_0\langle\nu\rangle$, where the brackets average over angle, and its potential energy is $g\langle\nu\rangle$. The linearized collisionless kinetic equation is

$$u\,\nu=\cos\theta\,(\nu+g\langle\nu\rangle)\ \Rightarrow\ \nu=\frac{g\langle\nu\rangle\cos\theta}{u-\cos\theta} .$$

Averaging returns $1=gF(u)$. At weak coupling $u$ is close to 1 and the disturbance is concentrated near $\theta=0$. At strong coupling $\nu$ approaches $\cos\theta$, a rigid shift of the Fermi circle.

Suppose instead that electron-electron collisions are fast and conserve number and momentum. They leave $\nu=a+b\cos\theta$. The average of the kinetic equation, and its average after multiplication by $\cos\theta$, are

$$ua=\frac b2,\qquad \frac{ub}2=\frac{(1+g)a}2\quad\Rightarrow\quad u^2=\frac{1+g}2 .$$

This hydrodynamic speed is below $v_F$ for $g<1$. The collisionless condition is thus essential to the theorem. Diagonalizing the collisionless equation on 400 angles gives the middle column; the last is the hydrodynamic formula.

| $g$ | collisionless $s/v_F$ | hydrodynamic $s/v_F$ |
|---|---|---|
| 0.05 | 1.00114 | 0.72457 |
| 0.50 | 1.06066 | 0.86603 |
| 3.00 | 1.51186 | 1.41421 |
| 30.00 | 3.96914 | 3.93700 |

Before rounding, the middle column agrees with Theorem 1 within $10^{-6}$. For the attractive value $g=-0.3$ the largest eigenvalue is 0.999969, so no mode leaves the continuum.

## Example: a gallium nitride channel

Take rough typical values for a c-plane AlGaN/GaN transistor: $m=0.2m_e$, $n=10^{13}$ cm$^{-2}$, $d=20$ nm, $\epsilon_b=9.0$, $\epsilon_s=9.5$. Then $k_F=\sqrt{2\pi\times0.1}=0.793$ nm$^{-1}$, $v_F=4.59\times10^7$ cm/s and the Fermi energy is 0.120 eV. The coupling is

$$g=\frac{me^2d}{\pi\hbar^2\epsilon_0\epsilon_b}=33.6,\qquad \frac s{v_F}=\frac{34.6}{\sqrt{68.2}}=4.19 ,$$

so $s=1.92\times10^8$ cm/s, or $1.92\times10^6$ m/s. The classical speed is $1.88\times10^8$ cm/s and the hydrodynamic one $1.91\times10^8$ cm/s. At this coupling the three nearly coincide.

At a wavelength of 1 µm, $qd=0.126$ is not negligible. Mainly through the buffer term in Lemma 1, which the long-wave limit drops, the coupling falls to $g(q)=29.5$. The phase speed becomes $1.81\times10^8$ cm/s, 6% below $s$, and the frequency is $1.81\times10^8/10^{-4}=1.81$ THz. With no gate and barrier material filling all the space above the sheet, the speeds at 1 and 100 µm would be $3.72\times10^8$ and $3.70\times10^9$ cm/s without retardation, a growth close to $\sqrt{100}$. Air above the 20 nm barrier would screen less and raise them to about $4.7\times10^8$ and $4.9\times10^9$ cm/s; retardation would then lower the second by about 6%. In the gated sheet model the mode meets the continuum at a wavelength of 9.3 nm. The neglected thickness of the electron layer is no longer small there: a rigid variational envelope for the layer moves the meeting point to about 13 nm.

**How real devices depart from the model.** Momentum relaxation is the most serious departure. For a nearly rigid shift of the Fermi circle it gives $\omega(\omega+i/\tau)=\omega_0^2$, with $\omega_0$ the undamped frequency. The amplitude then decays as $e^{-t/2\tau}$, or by a factor $e$ in $\omega_0\tau/\pi$ undamped periods. With a rough mobility of $10^4$ cm²/Vs at 77 K, $\omega_0\tau=12.9$ and the wave lasts about four periods. With 1500 cm²/Vs at 300 K, $\omega_0\tau=1.9$ and it lasts less than one; its frequency drops by about 3%. The order-of-magnitude electron-electron rate $(k_BT)^2/\hbar E_F$, with $E_F$ the Fermi energy, gives $\omega\tau_{ee}\approx20$ at 77 K and 1.3 at 300 K. Room temperature thus lies between the collisionless and hydrodynamic limits, whose speeds differ here by 0.7%.

Other effects, taken one at a time with the remaining parameters fixed, move $s$ as follows:

- A variational envelope for the electron layer, held rigid, adds 1.6 nm of electrical depth and raises $s$ by 3.6%. The wave is slow enough for the envelope to follow the density, which reduces these figures to about 1.35 nm and 3.0%. Both pairs assume an infinitely high barrier. With a finite band offset of 0.5 to 0.7 eV the electrons penetrate the barrier, and a self-consistent one-subband well with a depletion charge of $5\times10^{11}$ cm$^{-2}$ gives only 0.4 to 0.6 nm and 0.9 to 1.4%.
- The barrier permittivity is itself a rough input: a value of 10 instead of 9.0 lowers $s$ by 4.9%.
- Band nonparabolicity, with $m$ taken as the band-edge mass, lowers $s$ by 2.2% if only the in-plane Fermi energy is counted, and by about 3.6% once the kinetic energy of confinement in a hard-wall well is included. The frequency dependence of the lattice permittivity, taken at 1.81 THz, lowers it by 0.2%.
- Thermal smearing raises it by 0.02% at 77 K, 0.3% at 300 K and 2.3% for hot carriers at 1000 K. These figures ignore the second subband. A triangular well puts it 0.21 eV above the first, but the channel's own charge flattens the well and narrows the gap. A self-consistent Hartree well gives 0.19 eV with a buffer depletion charge of $3\times10^{12}$ cm$^{-2}$ and 0.11 eV with $5\times10^{11}$ cm$^{-2}$. In the second case a few percent of the electrons occupy the second subband even at zero temperature, so the one-subband assumption is marginal at this density.
- A rough high-field drift of $1.5\times10^7$ cm/s is 8% of $s$. In a parabolic band it adds to the downstream speed and subtracts from the upstream one; Theorem 1 then refers to the frame of the drifting electrons.

At nonzero temperature the continuum has no sharp edge, but electrons as fast as this wave would need $4.19^2\times0.120\approx2.1$ eV in the parabolic model and are exponentially rare.

Tunnelling through a 0.3 eV barrier has probability about $10^{-22}$ if there is no field in the barrier. A field of 1 MV/cm pulling electrons towards the gate tilts the barrier and raises the semiclassical estimate to about $10^{-2}$, so the first number does not show that gate leakage is negligible in a biased device. Emptying the channel by the gate changes the barrier field by $en/\epsilon_0\epsilon_b=2.0$ MV/cm, against a rough breakdown field of 3 MV/cm. The total field also depends on polarization charge and bias, so this comparison does not establish a safe margin. For the gated wave, retardation lowers $s^2$ at long wavelength by the fraction $\epsilon_b(s/c)^2$ and $s$ by half of that; with $(s/c)^2=4\times10^{-5}$ the speed falls by about $2\times10^{-4}$.

**Remark: beyond RPA.** In a static local-field description, exchange changes $g$ by $N_0\,d\mu_x/dn$, where $\mu_x$ is the exchange energy of an electron on the Fermi circle. With the bare interaction $e^2/(2\epsilon p)$ and $\epsilon=\epsilon_0(\epsilon_s+\epsilon_b)/2$,

$$\mu_x=-\frac{e^2}{8\pi^2\epsilon}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=-\frac{e^2k_F}{2\pi^2\epsilon},\qquad N_0\frac{d\mu_x}{dn}=-\frac{me^2}{2\pi^2\hbar^2\epsilon k_F},$$

using $dk_F/dn=\pi/k_F$. The integral with the gate included gives $-0.33$, which lowers $s$ by 0.5%. Correlation is left out. Within this description the proof holds with the corrected coupling in place of $g$, provided that coupling is positive. Exchange alone cannot spoil this. With the gated interaction $V(p)$ the upper limit of the $p$ integral is $2k_F\cos\theta$, and differentiating it gives

$$\frac{d\mu_x}{dn}=-\frac1\pi\int_{-\pi/2}^{\pi/2}\cos^2\theta\,V(2k_F\cos\theta)\,d\theta\ \ge\ -\frac{V_0}2,$$

because $V(p)\le V_0$. The corrected coupling is therefore at least $g/2$. The $1/k_F$ growth of the ungated formula stops once $k_Fd$ is no longer large.

## Computed results

```
g | kinetic s/vF | hydrodynamic s/vF
0.05 | 1.00114 | 0.72457
0.50 | 1.06066 | 0.86603
3.00 | 1.51186 | 1.41421
30.00 | 3.96914 | 3.93700
weak limit (s/vF-1)/(g^2/2), g=0.05: 0.9086
largest u for attraction g=-0.3: 0.999969
strong-collision s/vF, g=0.5: 0.866
critical z at g=0.5: 0.125
mass: 0.2 me
density: 1e+13 cm^-2
gate distance: 20 nm
permittivity barrier, buffer: 9.0, 9.5
Fermi wave number: 0.7927 nm^-1
Fermi energy: 0.1197 eV
Fermi velocity: 4.588e+07 cm/s
coupling g: 33.6
s/vF: 4.189
acoustic speed s: 1.922e+08 cm/s
acoustic speed s: 1.922e+06 m/s
classical gated speed: 1.88e+08 cm/s
hydrodynamic speed: 1.908e+08 cm/s
wavelength: 1 um
qd, z: 0.1257, 0.00396
coupling g(q): 29.52
phase speed at this q: 1.807e+08 cm/s
frequency: 1.807 THz
wavelength at continuum: 9.284 nm
ungated speed at 1, 100 um: 3.721e+08, 3.700e+09 cm/s
speed shift at 77 K: 0.0229 %
speed shift at 300 K: 0.334 %
speed shift at 1000 K: 2.32 %
mobility at 77 K (rough): 1e+04 cm2/Vs
omega*tau at 77 K: 12.9
omega*tau_ee at 77 K (order): 20
mobility at 300 K (rough): 1500 cm2/Vs
omega*tau at 300 K: 1.94
omega*tau_ee at 300 K (order): 1.3
added electrical depth: 1.62 nm
thickness speed shift: 3.61 %
r_s, exchange change of g: 0.729, -0.328
exchange speed shift: -0.468 %
nonparabolic speed shift: -2.22 %
lattice speed shift: -0.248 %
subband gap (triangular well): 0.21 eV
barrier 0.3 eV, log10 tunnelling: -21.8
sheet field, rough breakdown: 2.01, 3.0 MV/cm
rough high-field drift speed: 1.5e+07 cm/s
drift/s: 0.078
(s/c)^2: 4.1e-05
```
